# Why a weak attraction binds above a Fermi sea, not in vacuum

**Q:** I am told that two electrons above a filled Fermi sea form a bound pair however weakly they attract. Yet in empty three-dimensional space a shallow well holds no bound state. How can the same force do both?

**A:** We can put both situations into one equation and see what differs. Take two particles of mass $m$ with opposite spins, in a spin singlet with zero total momentum. I set $\hbar=m=1$ and use Hartree atomic units. The pair state is a superposition of $|\mathbf k\uparrow,-\mathbf k\downarrow\rangle$ with amplitudes $\varphi_{\mathbf k}=\varphi_{-\mathbf k}$, and its kinetic energy is $2\varepsilon_k$, with $\varepsilon_k=k^2/2$.

For the attraction I choose the simplest model: the matrix element between any two allowed pair states is $-g/\Omega$, with $g>0$ and $\Omega$ the volume, as long as both single-particle energies lie below a cutoff $W$. In vacuum all states below $W$ are allowed. With a sea, those below the Fermi energy $\varepsilon_F<W$ are blocked by the Pauli principle. In this model the sea is taken at zero temperature and assumed inert: it blocks states and does nothing else.

The Schrödinger equation reads

$$(2\varepsilon_k-E)\,\varphi_{\mathbf k}=\frac{g}{\Omega}S,\qquad S=\sum_{\mathbf k'}\varphi_{\mathbf k'} .$$

**Q:** What counts as bound when there is a sea?

**A:** The pair is bound if its energy is below that of the cheapest free pair it could break into. In vacuum that threshold is $0$. Above the sea it is $2\varepsilon_F$, because the lower states are occupied. Measure each single-particle energy from its threshold value and call it $\xi$: $\xi=\varepsilon$ in vacuum and $\xi=\varepsilon-\varepsilon_F$ above the sea. Let $B>0$ be the binding energy, so that $E=-B$ or $E=2\varepsilon_F-B$. In both cases $2\varepsilon_k-E=2\xi+B$.

This is positive, so we may divide by it: $\varphi_{\mathbf k}=(g/\Omega)\,S/(2\xi+B)$. If $S$ were zero, every amplitude would vanish, so $S\neq0$. Summing over $\mathbf k$ and cancelling $S$ gives $1=(g/\Omega)\sum_{\mathbf k}1/(2\xi+B)$. For large $\Omega$ at fixed $B$ the sum becomes an integral,

$$\frac1g=I(B)\equiv\int\frac{N(\xi)\,d\xi}{2\xi+B},$$

where $N$ is the density of states per spin and per volume. It is per spin because each $\mathbf k$ labels one pair state.

As $B$ grows, $I(B)$ falls steadily to zero. There is therefore one bound state if $1/g<I(0)$ and none otherwise, where $I(0)$ is the limit $B\to0$. A weak attraction means a large $1/g$, so everything depends on whether $I(0)$ is finite.

**Q:** Then what is it in vacuum?

**A:** We need $N$. The number of plane waves per volume with wavevector below $k$ is $\frac{1}{(2\pi)^3}\frac{4\pi}{3}k^3=k^3/(6\pi^2)$. With $k=\sqrt{2\varepsilon}$ this is $(2\varepsilon)^{3/2}/(6\pi^2)$, and its derivative is

$$N(\varepsilon)=A\sqrt\varepsilon,\qquad A=\frac{1}{\sqrt2\,\pi^2}.$$

Substitute $\varepsilon=x^2$, $d\varepsilon=2x\,dx$ in the integral and split the fraction:

$$I(B)=A\int_0^{\sqrt W}\frac{2x^2\,dx}{2x^2+B}=A\int_0^{\sqrt W}\Big(1-\frac{B}{2x^2+B}\Big)dx
=A\Big[\sqrt W-\sqrt{\tfrac B2}\,\arctan\sqrt{\tfrac{2W}{B}}\Big].$$

The arctangent never exceeds $\pi/2$, so the second term vanishes as $B\to0$. Hence $I(0)=A\sqrt W$, which is finite, and binding requires

$$g>g_c=\frac{1}{A\sqrt W}.$$

Just above $g_c$ the binding is small and the arctangent is close to $\pi/2$. Then $1/g\approx1/g_c-\frac{\pi}{2}A\sqrt{B/2}$. Multiply by $g_c$ and use $g_cA=1/\sqrt W$:

$$1-\frac{g_c}{g}\approx\frac\pi2\sqrt{\frac{B}{2W}}\quad\Rightarrow\quad B\approx\frac{8W}{\pi^2}\Big(1-\frac{g_c}{g}\Big)^2 .$$

**Q:** And above the sea?

**A:** Start with a thin shell of width $\omega\ll\varepsilon_F$ above the Fermi energy, where $N$ is nearly a constant $N_0$. Then

$$I(B)=N_0\int_0^{\omega}\frac{d\xi}{2\xi+B}=\frac{N_0}{2}\ln\Big(1+\frac{2\omega}{B}\Big).$$

This grows without limit as $B\to0$, so the equation $1/g=I(B)$ has a solution for every $g>0$. Exponentiating $2/(N_0g)=\ln(1+2\omega/B)$ gives

$$B=\frac{2\omega}{e^{2/(N_0g)}-1}\approx2\omega\,e^{-2/(N_0g)}\quad(N_0g\ll1).$$

A weak attraction still binds, but the binding energy is exponentially small.

**Q:** Where does the divergence come from physically?

**A:** From the states just above threshold. To bind, the pair must combine many plane waves, so that the two particles are found close together more often. Each wave costs kinetic energy $2\xi$, and its contribution to $I(0)$ is weighted by $1/(2\xi)$. What matters is how many cheap waves are available.

Consider one decade of energy, from $\xi_1$ to $10\,\xi_1$. With constant density it contributes $\frac{N_0}{2}\ln10$, whatever $\xi_1$ is. Going down towards the threshold there are infinitely many decades, all contributing equally. In vacuum the same decade contributes

$$\int_{\xi_1}^{10\xi_1}\frac{A\sqrt\xi}{2\xi}\,d\xi=A\big(\sqrt{10}-1\big)\sqrt{\xi_1},$$

so each lower decade gives $\sqrt{10}$ times less, and the series converges. Cheap states exist in vacuum too, but they become too rare near zero energy.

**Q:** So the sea itself is not the cause?

**A:** Not by itself. Two changes of the model show this.

First, remove the sea but keep a constant density of states. Two-dimensional vacuum does this: the number of states per area is $\pi k^2/(2\pi)^2=\varepsilon/(2\pi)$, so $N=1/(2\pi)$ at all energies. The logarithm returns with $\omega=W$, and the pair binds for every $g>0$ with no sea at all.

Second, keep a filled sea but let the density vanish at its edge as $N=C\xi^p$ with $p>0$. Then

$$I(0)=\frac C2\int_0^\omega\xi^{p-1}d\xi=\frac{C\,\omega^p}{2p},$$

which is finite, so a critical strength is back. In three dimensions the sea helps because it moves the threshold from $\varepsilon=0$, where $N$ vanishes, to $\varepsilon_F$, where it does not.

**Q:** It still bothers me that blocking states can help. Can you compare the two cases with the same interaction and the true square-root density?

**A:** Yes. Keep the same $g$ and $W$, and block $\varepsilon<\varepsilon_F$. With $\varepsilon=x^2$ again, and $c^2=\varepsilon_F-B/2$, taken positive,

$$I(B)=\int_{\varepsilon_F}^{W}\frac{A\sqrt\varepsilon\,d\varepsilon}{2(\varepsilon-\varepsilon_F)+B}
=A\int_{\sqrt{\varepsilon_F}}^{\sqrt W}\frac{x^2\,dx}{x^2-c^2}.$$

Write $\frac{x^2}{x^2-c^2}=1+\frac c2\big(\frac1{x-c}-\frac1{x+c}\big)$ and integrate:

$$I(B)=A\Big\{\sqrt W-\sqrt{\varepsilon_F}+\frac c2\ln\frac{(\sqrt W-c)(\sqrt{\varepsilon_F}+c)}{(\sqrt W+c)(\sqrt{\varepsilon_F}-c)}\Big\}.$$

As $B\to0$, $c\to\sqrt{\varepsilon_F}$ and the last factor in the denominator vanishes:

$$\sqrt{\varepsilon_F}-c=\frac{B/2}{\sqrt{\varepsilon_F}+c}\approx\frac{B}{4\sqrt{\varepsilon_F}} .$$

So $I(0)$ is infinite and every $g>0$ binds. For $B\ll\varepsilon_F$ the ratio $(\sqrt{\varepsilon_F}+c)/(\sqrt{\varepsilon_F}-c)$ is about $8\varepsilon_F/B$. Set $s=\sqrt{W/\varepsilon_F}$ and divide $1/g=I(B)$ by $A\sqrt{\varepsilon_F}$. Since $1/A=g_c\sqrt W$, the left side becomes $s\,g_c/g$:

$$s\,\frac{g_c}{g}\approx s-1+\frac12\ln\Big[\frac{s-1}{s+1}\,\frac{8\varepsilon_F}{B}\Big].$$

Solving for $B$,

$$B\approx8\varepsilon_F\,\frac{s-1}{s+1}\;e^{\,2(s-1)-2s\,g_c/g}.$$

Blocking does remove part of the old integral. It also changes the energy denominator, because the states just above $\varepsilon_F$ are now the cheapest ones, and there are many of them. The second effect wins for weak attraction. For strong attraction the lost states matter more: with the parameters used below, solving $1/g=I(B)$ from the integral gives a larger $B$ above the sea than in vacuum at $g=2g_c$ ($0.25$ against $0.18$ hartree) but a smaller one at $g=5g_c$ ($1.08$ against $1.11$ hartree).

**Q:** Please put in numbers.

**A:** Take round model parameters, $W=0.5$ hartree and $\varepsilon_F=0.125$ hartree, so $s=2$. They are chosen so that vacuum and sea share one interaction, not to describe a metal: the attraction reaches $0.375$ hartree (about 10 eV) above the Fermi level and the Coulomb repulsion is left out, so the binding energies below are not estimates for a real superconductor. With $A=0.07164$ in atomic units,

$$g_c=\frac{1}{0.07164\times\sqrt{0.5}}\approx19.74\ \text{hartree bohr}^3 .$$

Choose half of it, $g=9.87$ hartree bohr³. The bound-state condition is $g_cI(B)=g_c/g=2$. In vacuum $g_cI$ can never exceed $g_cI(0)=1$, so there is no bound state.

Above the sea the weak-coupling law gives

$$B\approx8(0.125)\times\tfrac13\times e^{2-8}\approx8.26\times10^{-4}\ \text{hartree}.$$

Diagonalizing the pair Hamiltonian gives $8.19\times10^{-4}$ hartree, or 22.3 meV. The law is about 1% above that value. The total pair energy is $2\varepsilon_F-B=0.2492$ hartree. It is positive, but lower than the $0.25$ hartree of the cheapest free pair.

The contributions per decade to $g_cI(0)$ show the cause directly:

| Energy above threshold (hartree) | Sea | Vacuum |
|---|---|---|
| $10^{-3}$ to $10^{-2}$ | 0.585 | 0.097 |
| $10^{-4}$ to $10^{-3}$ | 0.577 | 0.031 |
| $10^{-5}$ to $10^{-4}$ | 0.576 | 0.010 |

The sea column settles at the constant-density value 0.576. The vacuum column dies away.

**Q:** How fast does the binding fade if I weaken the attraction further?

**A:** At $g/g_c=0.3$ it is $3.99\times10^{-6}$ hartree, and at $0.2$ it is $5.08\times10^{-9}$ hartree. It never reaches zero at finite $g$, but "binds" does not mean "binds noticeably". In the other direction the weak-coupling law loses accuracy, since it assumes $B\ll\varepsilon_F$: at $g/g_c=0.8$ it is 9% above the diagonalized value.

**Q:** If I thin out the sea, I must end up in vacuum. But you say that any sea binds and that vacuum does not. Is there a jump?

**A:** There is no jump in the binding energy. Hold $g<g_c$ fixed and let $\varepsilon_F=W/s^2\to0$, so $s\to\infty$. The exponent in the law is

$$2(s-1)-2s\frac{g_c}{g}=-2-2s\Big(\frac{g_c}{g}-1\Big),$$

which tends to $-\infty$. The binding energy vanishes exponentially in $s$, much faster than $\varepsilon_F$ itself, so the assumption $B\ll\varepsilon_F$ holds ever better. At $g=0.5\,g_c$, reducing $\varepsilon_F$ from $0.125$ to $0.03125$ and then to $0.0078125$ hartree takes $B$ from $8.2\times10^{-4}$ to $6.8\times10^{-6}$ and then to $7.4\times10^{-10}$ hartree.

**Q:** Your interaction is artificial. Does the contrast survive for an ordinary potential well?

**A:** It does. Take $V(r)=-V_0e^{-r^2/a^2}$. For the relative motion the reduced mass is $1/2$, so the kinetic energy is $k^2$. In an s-wave write $u(r)=r\psi(r)$, with $u(0)=0$.

In vacuum the energy of a normalized state is $\int(u'^2-V_0e^{-r^2/a^2}u^2)\,dr$. Since $u(r)=\int_0^ru'\,dr'$, the Cauchy–Schwarz inequality gives $u(r)^2\le r\int_0^\infty u'^2dr'$. Therefore

$$\int_0^\infty V_0e^{-r^2/a^2}u^2\,dr\le V_0\int_0^\infty re^{-r^2/a^2}dr\int_0^\infty u'^2dr=\frac{V_0a^2}{2}\int_0^\infty u'^2dr .$$

If $V_0\le2/a^2$, the attraction cannot outweigh the kinetic energy, and no s-wave bound state exists. Higher angular momenta only add a positive centrifugal term. The critical depth $V_c$ is thus at least $2/a^2$.

**Q:** And with the states below $k_F$ blocked?

**A:** Go to momentum space with $u(r)=\sqrt{2/\pi}\int f(k)\sin kr\,dk$. The attraction then couples $k$ to $k'$ with strength $-V_0w(k,k')$, where

$$w(k,k')=\frac2\pi\int_0^\infty\sin kr\,\sin k'r\;e^{-r^2/a^2}dr
=\frac{a}{2\sqrt\pi}\Big[e^{-(k-k')^2a^2/4}-e^{-(k+k')^2a^2/4}\Big].$$

Here I used $2\sin kr\sin k'r=\cos(k-k')r-\cos(k+k')r$ and $\int_0^\infty\cos qr\,e^{-r^2/a^2}dr=\frac{a\sqrt\pi}{2}e^{-q^2a^2/4}$. At the Fermi surface

$$w_F=w(k_F,k_F)=\frac{a}{2\sqrt\pi}\big(1-e^{-k_F^2a^2}\big)>0 .$$

Now try $f(k)=1/(k^2-k_F^2+\eta)$ in a shell above $k_F$ thin enough that $w\ge w_F/2$ throughout, and zero elsewhere. Let $L=\int f\,dk$ over the shell. The kinetic energy above threshold, before normalization, is $\int(k^2-k_F^2)f^2dk\le\int f\,dk=L$. The attraction contributes at most $-V_0(w_F/2)L^2$. The total is below

$$L-\tfrac12V_0w_FL^2,$$

which is negative once $L>2/(V_0w_F)$. Near $k_F$ we have $k^2-k_F^2\approx2k_F(k-k_F)$, so $L$ grows like $\frac{1}{2k_F}\ln(1/\eta)$ and can be made as large as we like. By the variational principle a bound state exists for every $V_0>0$. The argument uses only the sign of $w$ near the Fermi surface: an attraction that acts there is enough.

The same logarithm sets the weak-coupling energy. The Schrödinger equation is $(k^2-k_F^2+B)f(k)=V_0\,\phi(k)$ with $\phi(k)=\int_{k_F}^\infty w(k,k')f(k')\,dk'$. Inserting $f$ into $\phi$ at $k=k_F$ gives $\phi(k_F)=V_0\int_{k_F}^\infty w(k_F,k')\,\phi(k')\,dk'/(k'^2-k_F^2+B)$. For small $B$ the region $k'\approx k_F$, where $w\approx w_F$ and $\phi\approx\phi(k_F)$, gives $w_F\,\phi(k_F)\frac{1}{2k_F}\ln(1/B)$, and the rest of the integral stays bounded. Cancelling $\phi(k_F)$, the leading-order bound-state condition is $1\approx V_0w_F\,\frac{1}{2k_F}\big[\ln(1/B)+\text{const}\big]$, which gives

$$\frac{d\ln B}{d(1/V_0)}\to-\frac{2k_F}{w_F}.$$

**Q:** Does that hold in numbers?

**A:** For $a=2$ bohr the bound says that $V_c$ is at least $0.5$ hartree. Solving the radial equation at zero energy gives $V_c=0.671$ hartree. At half this depth there is no bound state in vacuum. With $k_F=0.5$ bohr⁻¹, the same well binds the pair above the sea by $2.11\times10^{-4}$ hartree. Between $V_0=0.25\,V_c$ and $0.2\,V_c$ the computed slope is $-2.81$ hartree, against $-2.80$ hartree from the limiting formula. The numerical check covers this well and the separable model.

**Q:** When does the contrast fail?

**A:** On the vacuum side the Cauchy–Schwarz bound gives a critical strength whenever $\int r|V|\,dr$ is finite, but a force of long enough range can remove it. An attraction $-\alpha/r$ binds at any $\alpha>0$: inserting $u=re^{-\alpha r/2}$ into $-u''-(\alpha/r)u=Eu$ gives $E=-\alpha^2/4$. On the sea side the separable model binds at every strength only if $\int N(\xi)\,d\xi/\xi$ diverges at threshold. A nonzero density of states at the Fermi level guarantees this, and a density vanishing as $\xi^p$ destroys it. For the potential well the proof above relied on $w_F>0$.

**Q:** Is $B$ then the superconducting gap?

**A:** No. This calculation treats two particles as special and freezes all the others. In a real metal the electrons of the sea feel the same attraction and can pair as well. What the bound pair shows is that the Fermi surface is unstable to pairing in this model: moving two electrons from the Fermi surface into the pair state lowers the energy, since removing them releases $2\varepsilon_F$ while the pair state costs only $2\varepsilon_F-B$, a net change of $-B$. That some state lies below the filled sea is not special in itself: mixing pair excitations into the sea lowers the energy for either sign of $g$. What is special to attraction is that moving a pair off the Fermi surface gains energy, whereas for $g<0$ the pair equation has no solution below $2\varepsilon_F$. Nor is $B$ the energy gained by the true ground state. Finding the state that replaces the sea requires treating all electrons on the same footing, which is the task of the BCS ground state.

## Computed values

```
cutoff W = 0.5 hartree
Fermi energy = 0.125 hartree
DOS coefficient A = 0.07164 hartree^-1.5 bohr^-3
DOS at Fermi level = 0.02533 /(hartree bohr^3)
plane waves counted / from DOS = 0.9992
critical vacuum strength g_c = 19.7392 hartree bohr^3
vacuum, g/g_c = 1.001: B = 4.0480e-07 hartree
  near-threshold law: B = 4.0448e-07 hartree
vacuum, g/g_c = 1.25: B = 1.9505e-02 hartree
vacuum, g/g_c = 0.2, 0.5, 0.8, 0.99: no bound state
sea, g/g_c = 0.8: B = 1.5227e-02 hartree
  weak-coupling law: 1.6596e-02 hartree
sea, g/g_c = 0.5: B = 8.1860e-04 hartree
  weak-coupling law: 8.2625e-04 hartree
  g = 9.8696 hartree bohr^3
  B = 22.28 meV
  pair energy 2*e_fermi - B = 0.249181 hartree
sea, g/g_c = 0.3: B = 3.9887e-06 hartree
  weak-coupling law: 3.9891e-06 hartree
sea, g/g_c = 0.2: B = 5.0767e-09 hartree
  weak-coupling law: 5.0767e-09 hartree
g/g_c = 0.5, e_fermi = 0.125 hartree: B = 8.186e-04 hartree
g/g_c = 0.5, e_fermi = 0.03125 hartree: B = 6.806e-06 hartree
g/g_c = 0.5, e_fermi = 0.0078125 hartree: B = 7.403e-10 hartree
decade 1e-3..1e-2 hartree: sea 0.5845, vacuum 0.0967
decade 1e-4..1e-3 hartree: sea 0.5765, vacuum 0.0306
decade 1e-5..1e-4 hartree: sea 0.5757, vacuum 0.0097
constant-DOS value per decade = 0.5756
2D vacuum, N*g = 0.3: B = 1.2743e-03 hartree
shell 0.00125 hartree, N*g = 0.5: B = 4.6863e-05 hartree
  constant-DOS formula: 4.6643e-05 hartree
Gaussian well: range a = 2.0 bohr, k_F = 0.500 bohr^-1
  critical vacuum depth V_c = 0.6710 hartree
  sea, V0/V_c = 0.5: B = 2.114e-04 hartree
  sea, V0/V_c = 0.25: B = 4.731e-08 hartree
  sea, V0/V_c = 0.2: B = 7.180e-10 hartree
  d(ln B)/d(1/V0): computed -2.810 hartree
  weak-coupling limit: -2.804 hartree
```
